What an efficiency curve reveals about the ABC recombination coefficients

**Problem**

The active layer of a light-emitting diode has thickness d and holds equal densities n of electrons and holes, uniform across the layer. Pairs recombine at the total rate per unit volume

R(n) = An + Bn² + Cn³.

The first term is recombination through traps, the second is radiative, and the third is Auger recombination, in which the energy goes to another carrier. The coefficients A, B and C are positive and do not depend on n. Every injected pair recombines in the layer, so that in steady state the injection rate per unit volume, G, equals R. With current density J and elementary charge e,

G = J/(ed) = R(n).

The internal efficiency is the radiative fraction of the recombination,

η = Bn²/(An + Bn² + Cn³).

(a) At what density is η largest, and what is its largest value, expressed through Q = B/√(AC)?

(b) The absolute efficiency η has been measured as a function of J over a very wide range, and d is known. Can A, B and C be found from this curve? If not, what further measurement would suffice?

**A tempting solution**

For part (a), divide the numerator and denominator of η by Bn² and take the reciprocal:

1/η = 1 + (A/n + Cn)/B.

The efficiency is largest where A/n + Cn is smallest. Completing the square gives

A/n + Cn = (√(A/n) − √(Cn))² + 2√(AC).

The cross term of the square is −2√(A/n)·√(Cn) = −2√(AC), and the last term cancels it. The square is never negative, and it vanishes when A/n = Cn. The maximum is therefore at

n₀ = √(A/C),

and there

1/η₀ = 1 + 2√(AC)/B = 1 + 2/Q, so η₀ = Q/(Q + 2).

For part (b), the curve seems to have three separate parts, each offering one equation.

At low current the trap term dominates. Then G ≈ An, so n ≈ G/A, and

η ≈ Bn²/(An) = Bn/A ≈ aG, with a = B/A².

At high current the Auger term dominates. Then G ≈ Cn³, so n ≈ (G/C)^(1/3), and

η ≈ Bn²/(Cn³) = B/(Cn) ≈ b/G^(1/3), with b = B/C^(2/3).

The peak height supplies Q = B/√(AC). The measured numbers a, b and Q give three equations for three unknowns, so the curve determines A, B and C.

**Where it fails**

Part (a) is sound. The error in part (b) is to count the equations without checking that they are independent. Their logarithms are linear in the unknowns ln A, ln B and ln C:

ln a = ln B − 2 ln A

ln b = ln B − (2/3) ln C

ln Q = ln B − (1/2) ln A − (1/2) ln C.

Add one quarter of the first equation to three quarters of the second. The coefficient of ln B is 1/4 + 3/4 = 1, that of ln A is −2/4 = −1/2, and that of ln C is −(3/4)(2/3) = −1/2. The result is the right-hand side of the third equation, so

Q⁴ = ab³.

Within this model, the peak height already follows from the two ends of the curve. It can test the model, but it adds no information about the coefficients. There are two independent equations for three unknowns.

This does not yet settle the question, because some other feature of the curve might supply the missing equation. To exclude that, the whole curve has to be examined.

**The right solution**

*The peak.* The condition A/n₀ = Cn₀, multiplied by n₀², reads An₀ = Cn₀³: at the peak, the trap and Auger rates are equal. At lower densities traps are the larger loss, and at higher densities Auger recombination is.

The number Q compares the radiative process with the two losses together. For Q much larger than 1, η₀ ≈ 1 − 2/Q; for Q much smaller than 1, η₀ ≈ Q/2. Both losses are needed for a peak at finite density. If C = 0, η = Bn/(A + Bn) keeps rising with n. If A = 0, η = B/(B + Cn) falls from the start.

The derivative dR/dn = A + 2Bn + 3Cn² is positive, so each current corresponds to one density, and a larger current to a larger density. The maximum of η as a function of J therefore has the same height Q/(Q + 2) and occurs at the current for which n = n₀.

*The whole curve.* Measure the density in units of its peak value, x = n/n₀. Since A/n₀ = √(AC) and Cn₀ = √(AC),

A/n + Cn = √(AC)·(1/x + x).

Inserting this in the expression for 1/η gives 1/η = 1 + (x + 1/x)/Q, or

η = Q/(Q + x + 1/x).

The injection rate becomes

G = An₀x + Bn₀²x² + Cn₀³x³.

Here Cn₀³ = An₀, as found above. Also Bn₀ = B√(A/C) = AB/√(AC) = AQ, so Bn₀² = QAn₀. Hence

G = K(x + Qx² + x³), with K = An₀ = √(A³/C).

These two equations give the curve η(G) in terms of the parameter x, which is not itself measured. The coefficients enter through Q and K alone. Any two sets of coefficients with the same Q and K have identical efficiency curves at every current, however precise the data.

Conversely, the curve does fix Q and K. Solving η₀ = Q/(Q + 2) for Q gives η₀Q + 2η₀ = Q, hence

Q = 2η₀/(1 − η₀).

Setting x = 1 gives the injection rate at the peak, G₀ = K(Q + 2), hence

K = G₀/(Q + 2).

So the curve fixes two combinations of the coefficients and no more.

*What remains free.* From K² = A³/C,

C = A³/K².

Then √(AC) = √(A⁴/K²) = A²/K, and B = Q√(AC) gives

B = QA²/K.

For a given curve, A may have any positive value, with B proportional to A² and C to A³. In other words, the replacement

A → sA, B → s²B, C → s³C

leaves η(J) unchanged for every positive s. The peak density n₀ = K/A becomes n₀/s. Physically, a layer with fewer carriers that recombine correspondingly faster carries the same current and emits the same light. Current and light are rates, and neither tells how many carriers are present.

If B is taken from elsewhere, the other two coefficients follow, but they inherit its error. A value of B too large by a factor of 4 means s = 2, which makes A too large by a factor of 2 and C by a factor of 8.

*If the density is known instead.* Suppose η is known as a function of n, but the current is not. Dividing the numerator and denominator of η by Bn² leaves only the ratios A/B and C/B. Multiplying all three coefficients by one factor changes nothing. The peak gives n₀ and Q, and these fix both ratios: Bn₀ = AQ gives A/B = n₀/Q, and then C/B = (A/B)/n₀² = 1/(Qn₀). This curve, too, fixes two combinations, though a different pair.

If η, n and J are all known at the peak, the ambiguity is gone, because G₀ = An₀(Q + 2) gives A = G₀/[n₀(Q + 2)], and the two ratios then give B and C.

*A lifetime as the missing measurement.* Hold the injection rate at G₀ and add a small excess density δ. The density obeys dn/dt = G₀ − R(n). With n = n₀ + δ and R(n₀) = G₀, to first order in δ,

dδ/dt = −(dR/dn)δ, with dR/dn taken at n₀.

The excess decays exponentially with a lifetime τ₀ given by

1/τ₀ = A + 2Bn₀ + 3Cn₀².

Using Bn₀ = AQ and Cn₀² = A,

1/τ₀ = A + 2AQ + 3A = 2A(Q + 2).

Since 1 − η₀ = 2/(Q + 2), we have Q + 2 = 2/(1 − η₀), and therefore

A = 1/[2τ₀(Q + 2)] = (1 − η₀)/(4τ₀).

The density follows from n₀ = G₀/[A(Q + 2)] and A(Q + 2) = 1/(2τ₀):

n₀ = 2G₀τ₀.

Finally, Bn₀ = AQ and Cn₀² = A give

B = QA/n₀, C = A/n₀².

Within this model, the answer to (b) is thus no for the efficiency curve alone, and yes once τ₀ is also measured. The lifetime works because it sets a scale of time for the carriers: under the replacement above, it changes to τ₀/s.

**Worked example**

Take the round model parameters A = 4 × 10⁶ s⁻¹, B = 2 × 10⁻¹¹ cm³ s⁻¹, C = 1 × 10⁻³⁰ cm⁶ s⁻¹ and d = 10 nm = 10⁻⁶ cm. Then

n₀ = √(4 × 10⁶/10⁻³⁰) cm⁻³ = 2 × 10¹⁸ cm⁻³

√(AC) = √(4 × 10⁻²⁴) cm³ s⁻¹ = 2 × 10⁻¹² cm³ s⁻¹

Q = (2 × 10⁻¹¹)/(2 × 10⁻¹²) = 10

η₀ = 10/12 = 0.833.

At the peak, the trap and Auger rates are 8 × 10²⁴ cm⁻³ s⁻¹ each, and the radiative rate is 8 × 10²⁵ cm⁻³ s⁻¹. Their sum is G₀ = 9.6 × 10²⁵ cm⁻³ s⁻¹, which corresponds to J₀ = edG₀ = 15.4 A/cm².

Now apply the replacement with s = 2. The second set is A = 8 × 10⁶ s⁻¹, B = 8 × 10⁻¹¹ cm³ s⁻¹ and C = 8 × 10⁻³⁰ cm⁶ s⁻¹. Solving R(n) = G numerically for each set gives:

- at 1 A/cm², η = 0.687 for both sets;
- at 15.4 A/cm², η = 0.833 for both sets;
- at 100 A/cm², η = 0.777 for both sets;
- at 1000 A/cm², η = 0.590 for both sets.

At each current the second set has half the density of the first; at the peak the densities are 2 × 10¹⁸ and 1 × 10¹⁸ cm⁻³.

Doubling all three original coefficients instead leaves η(n) unchanged but moves the peak to 30.8 A/cm². A measurement of η(J) would therefore tell this third set from the first.

The lifetime separates the first two sets. For the first,

τ₀ = 1/(2 × 4 × 10⁶ s⁻¹ × 12) = 10.4 ns,

and for the second it is 5.2 ns. Conversely, from η₀ = 0.8333, G₀ = 9.6 × 10²⁵ cm⁻³ s⁻¹ and τ₀ = 10.417 ns,

A = 0.1667/(4 × 10.417 × 10⁻⁹ s) = 4.0 × 10⁶ s⁻¹

n₀ = 2 × 9.6 × 10²⁵ × 10.417 × 10⁻⁹ cm⁻³ = 2.0 × 10¹⁸ cm⁻³

B = 10 × 4.0 × 10⁶/(2.0 × 10¹⁸) cm³ s⁻¹ = 2.0 × 10⁻¹¹ cm³ s⁻¹

C = 4.0 × 10⁶/(2.0 × 10¹⁸)² cm⁶ s⁻¹ = 1.0 × 10⁻³⁰ cm⁶ s⁻¹.

The numerical check also counts the combinations that each kind of data fixes, from the response of the data to small changes in the coefficients. It finds two for η(n), two for η(J), and three for η(J) with one lifetime.

These formulas rest on the assumptions of the problem. If carriers leak out of the layer, G is no longer equal to R. If A, B or C varies with density, the minimisation in part (a) no longer applies as written, and the peak need not lie where the trap and Auger rates are equal. The coefficients calculated from η₀, G₀ and τ₀ are then in general wrong as well. In real semiconductors B falls at high density, as the carriers fill the band states. This sets in when n nears the effective density of states of the conduction band, which at 300 K is about 2 × 10¹⁸ cm⁻³ for an electron mass of 0.2 mₑ (as in GaN) and about 4 × 10¹⁷ cm⁻³ for 0.067 mₑ (as in GaAs). The peak density of the example, 2 × 10¹⁸ cm⁻³, already reaches the first value and exceeds the second, and the higher currents go up to 1.4 × 10¹⁹ cm⁻³. The numbers of the example, including those at the peak and the coefficients recovered from τ₀, therefore illustrate the model and are not predictions for a real diode. A decay measured on a diode can also contain the charging time of the junction, which has to be separated out before the result is used as τ₀.

Numbers as computed

```
active thickness d = 10.0 nm
scale factor s = 2.0
set 1: A = 4.000e+06 1/s, B = 2.000e-11 cm^3/s, C = 1.000e-30 cm^6/s
  searched peak: n = 2.0000e+18 cm^-3, efficiency = 0.83333, J = 15.381 A/cm^2
set 2 (s,s^2,s^3): A = 8.000e+06 1/s, B = 8.000e-11 cm^3/s, C = 8.000e-30 cm^6/s
  searched peak: n = 1.0000e+18 cm^-3, efficiency = 0.83333, J = 15.381 A/cm^2
set 3 (s,s,s): A = 8.000e+06 1/s, B = 4.000e-11 cm^3/s, C = 2.000e-30 cm^6/s
  searched peak: n = 2.0000e+18 cm^-3, efficiency = 0.83333, J = 30.762 A/cm^2
set 1 formula: n0 = 2.0000e+18 cm^-3, Q = 10.0000, peak efficiency = 0.83333
set 1 trap rate at peak = 8.000e+24 cm^-3 s^-1
set 1 radiative rate at peak = 8.000e+25 cm^-3 s^-1
set 1 Auger rate at peak = 8.000e+24 cm^-3 s^-1
set 1 total rate at peak G0 = 9.600e+25 cm^-3 s^-1
set 1 current density at peak J0 = 15.381 A/cm^2
same current, sets 1 and 2:
  J = 1.000 A/cm^2: n = 4.631e+17 and 2.316e+17 cm^-3, efficiency = 0.68728 and 0.68728
  J = 15.381 A/cm^2: n = 2.000e+18 and 1.000e+18 cm^-3, efficiency = 0.83333 and 0.83333
  J = 100.000 A/cm^2: n = 4.925e+18 and 2.462e+18 cm^-3, efficiency = 0.77710 and 0.77710
  J = 1000.000 A/cm^2: n = 1.357e+19 and 6.787e+18 cm^-3, efficiency = 0.59050 and 0.59050
largest efficiency gap, sets 1-2, at equal J: 2.7e-14
largest efficiency gap, sets 1-2, at equal n: 0.168
largest efficiency gap, sets 1-3, at equal J: 0.116
largest efficiency gap, sets 1-3, at equal n: 0.0e+00
efficiency(n): relative singular values 1.000, 0.527, 8.1e-11; combinations fixed = 2
efficiency(J): relative singular values 1.000, 0.606, 1.3e-10; combinations fixed = 2
efficiency(J) + lifetime: relative singular values 1.000, 0.598, 1.6e-01; combinations fixed = 3
free direction (ln A, ln B, ln C), efficiency(n): 1.0000, 1.0000, 1.0000
free direction (ln A, ln B, ln C), efficiency(J): 1.0000, 2.0000, 3.0000
set 1 peak lifetime: formula 10.417 ns, simulated 10.416 ns
  recovered: A = 4.000e+06 1/s, B = 2.000e-11 cm^3/s, C = 1.000e-30 cm^6/s
set 2 peak lifetime: formula 5.208 ns, simulated 5.208 ns
  recovered: A = 8.000e+06 1/s, B = 8.001e-11 cm^3/s, C = 8.001e-30 cm^6/s
random trials: worst relative error of peak density 2.8e-07, worst error of peak efficiency 9.0e-15
```
